# Why cooling can protect porous dielectrics by filling their pores: a program that tests the result

```python
"""
Result under test: cooling fills small pores before a flat surface saturates:
    ln(p/p_s) = -w/(kB*T),  w = 2*gamma*v/r,  T_c = T_s*(1 + w/L)
at fixed pressure p. In a pore much deeper than lambda_open, filling changes
the total radical damage to the pore wall by
    H*lambda_filled/lambda_open,
    lambda_open = 2*r/sqrt(3*beta),
    lambda_filled = sqrt(D_liquid/(k_wall + k_condensate)).
p_s: saturation pressure; w: capillary energy per molecule; gamma: tension;
v: molecular volume; r: pore radius; L: heat of vaporization per molecule;
T_s, T_c: flat-surface and pore condensation temperatures;
beta: radical loss probability per wall collision; H: liquid/gas radical
concentration ratio; k_wall, k_condensate: radical loss rates.
Physical quantities are in cgs units. The lattice gas uses bond energy = 1,
kB = 1 and lattice spacing = 1.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solve_toeplitz, sqrtm
from scipy.optimize import brentq

# --- Lattice gas: capillary condensation from grand-potential minimization ---
WALL_ATTRACTION = 0.7
SLIT_WIDTH = 30
WIDE_WIDTH = 80
LATTICE_TS = 0.6
MU_SAT = -3.0       # particle-hole symmetry of the cubic lattice gas


def mixing(rho):
    return rho * np.log(rho) + (1 - rho) * np.log(1 - rho)


def bulk_state(temp, mu, start):
    rho = start
    for _ in range(200):
        rho = 1 / (1 + np.exp(-(mu + 6 * rho) / temp))
    omega = temp * mixing(rho) - 3 * rho**2 - mu * rho
    return rho, omega


def slit_potential(temp, mu, width, start):
    rho = np.full(width, start)
    wall = np.zeros(width)
    wall[[0, -1]] = WALL_ATTRACTION
    for _ in range(300):
        neighbours = 4 * rho
        neighbours[1:] += rho[:-1]
        neighbours[:-1] += rho[1:]
        rho = 1 / (1 + np.exp(-(mu + neighbours + wall) / temp))
    neighbours = 4 * rho
    neighbours[1:] += rho[:-1]
    neighbours[:-1] += rho[1:]
    return np.sum(temp * mixing(rho) - rho * neighbours / 2
                  - (mu + wall) * rho)


def empty_minus_filled(temp, mu, width):
    return (slit_potential(temp, mu, width, 0.001)
            - slit_potential(temp, mu, width, 0.999))


rho_gas, omega_gas = bulk_state(LATTICE_TS, MU_SAT, 0.001)
rho_liq, omega_liq = bulk_state(LATTICE_TS, MU_SAT, 0.999)
assert abs(omega_gas - omega_liq) < 1e-10
two_wall_tensions = empty_minus_filled(LATTICE_TS, MU_SAT, WIDE_WIDTH)
w_lattice = two_wall_tensions / (SLIT_WIDTH * (rho_liq - rho_gas))
mu_pore = brentq(lambda mu: empty_minus_filled(LATTICE_TS, mu, SLIT_WIDTH),
                 -3.05, -3.0)
w_direct = MU_SAT - mu_pore
# Finite-width adsorption is neglected by the macroscopic formula.
assert abs(w_direct / w_lattice - 1) < 0.03
# A wider slit must still be empty when the narrow one fills.
assert empty_minus_filled(LATTICE_TS, mu_pore, WIDE_WIDTH) < 0

p_lattice = -omega_gas
heat_lattice = (-3 * rho_gas + p_lattice / rho_gas
                + 3 * rho_liq - p_lattice / rho_liq)


def gas_mu_at_pressure(temp):
    return brentq(lambda mu: -bulk_state(temp, mu, 0.001)[1] - p_lattice,
                  -3.2, -2.999)


lattice_tc = brentq(
    lambda temp: empty_minus_filled(temp, gas_mu_at_pressure(temp),
                                   SLIT_WIDTH), 0.6, 0.61)
shift_direct = lattice_tc - LATTICE_TS
shift_formula = LATTICE_TS * w_lattice / heat_lattice
assert abs(shift_direct / shift_formula - 1) < 0.03

dt = 0.001
p_high = -bulk_state(LATTICE_TS + dt, MU_SAT, 0.001)[1]
p_low = -bulk_state(LATTICE_TS - dt, MU_SAT, 0.001)[1]
slope_direct = np.log(p_high / p_low) / (2 * dt)
slope_ideal = heat_lattice / LATTICE_TS**2
# Ideal vapour and negligible liquid volume cost several percent here.
assert abs(slope_direct / slope_ideal - 1) < 0.06

# --- Round model parameters in cgs units ---
kB = constants.k * 1e7
atomic_mass = constants.atomic_mass * 1e3
L = 3500.0 * kB
p_ref, T_ref = 1e6, 330.0
gamma, volume, radius = 30.0, 1e-22, 1.5e-7
p_gas, T_gas, T_wafer = 10.0, 300.0, 165.0
radical_mass = 20 * atomic_mass
beta, D_liquid, k_condensate, H = 1e-4, 1e-5, 1e8, 1.0
w = 2 * gamma * volume / radius


def saturation_pressure(temp):
    return p_ref * np.exp(-L / kB * (1 / temp - 1 / T_ref))


def required_gas_pressure(temp, capillary_energy):
    return (saturation_pressure(temp) * np.exp(-capillary_energy / (kB * temp))
            * np.sqrt(T_gas / temp))


T_flat = brentq(lambda T: np.log(required_gas_pressure(T, 0) / p_gas), 100, 300)
T_pore = brentq(lambda T: np.log(required_gas_pressure(T, w) / p_gas), 100, 300)
T_pore_closed = T_flat * (1 + w / L)
# The closed form omits the weak temperature dependence of flux matching.
assert abs((T_pore - T_flat) / (T_pore_closed - T_flat) - 1) < 0.05
assert T_flat < T_wafer < T_pore
p_flat_cold = required_gas_pressure(T_wafer, 0)
p_fill_cold = required_gas_pressure(T_wafer, w)
p_fill_warm = required_gas_pressure(T_gas, w)
p_effective = p_gas * np.sqrt(T_wafer / T_gas)
r_kelvin = (2 * gamma * volume
            / (kB * T_wafer * np.log(saturation_pressure(T_wafer) / p_effective)))
log_saturation = np.log(saturation_pressure(T_gas)
                        / saturation_pressure(T_wafer))
log_capillary = w / kB * (1 / T_wafer - 1 / T_gas)
assert log_saturation > 5 * log_capillary

# Maxwell averages in units of sqrt(2*kB*T/m).
one_way = quad(lambda u: u * np.exp(-u*u) / np.sqrt(np.pi), 0, np.inf)[0]
mean_speed = quad(lambda u: 4*u**3*np.exp(-u*u)/np.sqrt(np.pi), 0, np.inf)[0]
inverse_speed = quad(lambda u: 2*u*u*np.exp(-u*u), 0, np.inf)[0]
assert abs(one_way - mean_speed / 4) < 1e-9
assert abs(one_way - np.sqrt(1 / (4 * np.pi))) < 1e-9
assert abs(inverse_speed * mean_speed - 1) < 1e-9

# --- Open pore: cosine emission and an integral equation, radius = 1 ---
n_alpha, n_chi = 800, 3000
alpha = (np.arange(n_alpha) + 0.5) * np.pi / (2 * n_alpha)
chi = (np.arange(n_chi) + 0.5) * np.pi / (2 * n_chi)
weights = np.cos(alpha)[:, None] * np.sin(chi)[None, :]**2
weights /= weights.sum()
jumps = 2 * np.cos(alpha)[:, None] / np.tan(chi)[None, :]
chords = 2 * np.cos(alpha)[:, None] / np.sin(chi)[None, :]
jump_square = np.sum(weights * jumps**2)
mean_chord = np.sum(weights * chords)
assert abs(jump_square - 8 / 3) < 1e-4
assert abs(mean_chord - 2) < 1e-4

lambda_reduced = 2 / np.sqrt(3 * beta)
dx = 0.5
n_cells = int(10 * lambda_reduced / dx)
bins = np.minimum(np.rint(jumps / dx).astype(int), n_cells)
histogram = np.bincount(bins.ravel(), weights=weights.ravel(),
                        minlength=n_cells + 1)
kernel = histogram[:n_cells].copy()
kernel[1:] /= 2
source = (1 - kernel[0]) / 2 - np.concatenate(([0], np.cumsum(kernel[1:])))
column = -(1 - beta) * kernel
column[0] += 1
collisions = solve_toeplitz(column, source)
positions = (np.arange(n_cells) + 0.5) * dx
c_near, c_far = np.interp([0.5*lambda_reduced, 1.5*lambda_reduced],
                          positions, collisions)
decay_direct = lambda_reduced / np.log(c_near / c_far)
loss_depth_direct = np.sum(collisions) * dx
# Mouth effects and long flights correct the diffusion limit at finite beta.
assert abs(decay_direct / lambda_reduced - 1) < 0.05
assert abs(loss_depth_direct / lambda_reduced - 1) < 0.05

# --- Filled pore: one-dimensional result and radially resolved transport ---
v_mean = np.sqrt(8 * kB * T_wafer / (np.pi * radical_mass))
D_open = 2 * radius * v_mean / 3
s_wall = beta * v_mean / 4
k_wall = 2 * s_wall / radius
lambda_open = np.sqrt(D_open / k_wall)
biot = s_wall * radius / D_liquid


def resolved_wall_damage(consumption):
    """Integrated wall loss in units of D_liquid*c0/radius."""
    n = 80
    h = 1 / n
    centres = (np.arange(n) + 0.5) * h
    cell_volumes = centres * h
    operator = np.eye(n) * consumption * radius**2 / D_liquid
    for i in range(n - 1):
        conductance = (i + 1) * h / h
        operator[i, i] += conductance / cell_volumes[i]
        operator[i, i + 1] -= conductance / cell_volumes[i]
        operator[i + 1, i + 1] += conductance / cell_volumes[i + 1]
        operator[i + 1, i] -= conductance / cell_volumes[i + 1]
    wall_conductance = biot / (1 + biot * h / 2)
    operator[-1, -1] += wall_conductance / cell_volumes[-1]
    integrated = np.linalg.solve(np.real(sqrtm(operator)), np.ones(n))
    return 2 * wall_conductance * integrated[-1]


filled_depths, damage_ratios, resolved_ratios = [], [], []
for consumption in (0.0, k_condensate):
    depth = np.sqrt(D_liquid / (k_wall + consumption))
    ratio = H * depth / lambda_open
    resolved = (H * resolved_wall_damage(consumption) * D_liquid / radius
                / (k_wall * lambda_open))
    # The one-dimensional result neglects small radial gradients.
    assert abs(resolved / ratio - 1) < 0.05
    filled_depths.append(depth)
    damage_ratios.append(ratio)
    resolved_ratios.append(resolved)


def show(label, value, unit):
    print(f"{label}: {value:.5g} {unit}")


show("Lattice saturation temperature", LATTICE_TS, "bond energy/kB")
show("Lattice slit width", SLIT_WIDTH, "sites")
show("Lattice wall attraction", WALL_ATTRACTION, "bond energy")
show("Lattice w, direct", w_direct, "bond energy")
show("Lattice w, from wall tensions", w_lattice, "bond energy")
show("Lattice temperature shift, direct", shift_direct, "bond energy/kB")
show("Lattice temperature shift, formula", shift_formula, "bond energy/kB")
show("Lattice log-pressure slope / ideal formula", slope_direct/slope_ideal, "(ratio)")
show("Heat of vaporization / kB", L / kB, "K")
show("Reference saturation pressure", p_ref, "dyn/cm^2")
show("Reference temperature", T_ref, "K")
show("Surface tension", gamma, "erg/cm^2")
show("Molecular volume", volume, "cm^3")
show("Pore radius", radius * 1e7, "nm")
show("Vapour partial pressure", p_gas, "dyn/cm^2")
show("Gas temperature", T_gas, "K")
show("Wafer temperature", T_wafer, "K")
show("Capillary energy w / kB", w / kB, "K")
show("Flat-surface saturation temperature", T_flat, "K")
show("Pore condensation temperature, numerical", T_pore, "K")
show("Pore condensation temperature, closed form", T_pore_closed, "K")
show("Filling window width", T_pore - T_flat, "K")
show("Saturation pressure at wafer temperature", saturation_pressure(T_wafer), "dyn/cm^2")
show("Saturation pressure at gas temperature", saturation_pressure(T_gas), "dyn/cm^2")
show("Effective vapour pressure at wafer", p_effective, "dyn/cm^2")
show("Gas pressure to fill pore on cold wafer", p_fill_cold, "dyn/cm^2")
show("Gas pressure for flat film on cold wafer", p_flat_cold, "dyn/cm^2")
show("Gas pressure to fill pore on 300 K wafer", p_fill_warm, "dyn/cm^2")
show("Largest filled pore radius", r_kelvin * 1e7, "nm")
show("Log threshold reduction from saturation pressure", log_saturation, "(number)")
show("Log threshold reduction from capillary factor", log_capillary, "(number)")
show("Radical mass", radical_mass / atomic_mass, "u")
show("Radical loss probability per wall hit", beta, "(number)")
show("Radical mean speed", v_mean, "cm/s")
show("Wall reaction velocity", s_wall, "cm/s")
show("Wall loss rate", k_wall, "1/s")
show("Open-pore diffusivity", D_open, "cm^2/s")
show("Liquid diffusivity", D_liquid, "cm^2/s")
show("Condensate consumption rate", k_condensate, "1/s")
show("Radical liquid/gas concentration ratio H", H, "(number)")
show("Radial-gradient parameter s*r/D_liquid", biot, "(number)")
show("Mean-square jump / radius squared", jump_square, "(number)")
show("Integral-equation decay depth / formula", decay_direct/lambda_reduced, "(ratio)")
show("Integral-equation total loss / formula", loss_depth_direct/lambda_reduced, "(ratio)")
show("Open-pore penetration depth", lambda_open * 1e7, "nm")
show("Filled depth, inert condensate", filled_depths[0] * 1e7, "nm")
show("Filled depth, consuming condensate", filled_depths[1] * 1e7, "nm")
show("Damage ratio, inert condensate", damage_ratios[0], "(ratio)")
show("Resolved damage ratio, inert condensate", resolved_ratios[0], "(ratio)")
show("Damage ratio, consuming condensate", damage_ratios[1], "(ratio)")
show("Resolved damage ratio, consuming condensate", resolved_ratios[1], "(ratio)")
show("H at which inert filling gives no protection", lambda_open/filled_depths[0], "(number)")
print("no test failed")
```

Printed output:

```
Lattice saturation temperature: 0.6 bond energy/kB
Lattice slit width: 30 sites
Lattice wall attraction: 0.7 bond energy
Lattice w, direct: 0.013068 bond energy
Lattice w, from wall tensions: 0.013048 bond energy
Lattice temperature shift, direct: 0.0022016 bond energy/kB
Lattice temperature shift, formula: 0.0022157 bond energy/kB
Lattice log-pressure slope / ideal formula: 1.0409 (ratio)
Heat of vaporization / kB: 3500 K
Reference saturation pressure: 1e+06 dyn/cm^2
Reference temperature: 330 K
Surface tension: 30 erg/cm^2
Molecular volume: 1e-22 cm^3
Pore radius: 1.5 nm
Vapour partial pressure: 10 dyn/cm^2
Gas temperature: 300 K
Wafer temperature: 165 K
Capillary energy w / kB: 289.72 K
Flat-surface saturation temperature: 155.93 K
Pore condensation temperature, numerical: 169.14 K
Pore condensation temperature, closed form: 168.84 K
Filling window width: 13.214 K
Saturation pressure at wafer temperature: 24.765 dyn/cm^2
Saturation pressure at gas temperature: 3.4625e+05 dyn/cm^2
Effective vapour pressure at wafer: 7.4162 dyn/cm^2
Gas pressure to fill pore on cold wafer: 5.769 dyn/cm^2
Gas pressure for flat film on cold wafer: 33.394 dyn/cm^2
Gas pressure to fill pore on 300 K wafer: 1.3182e+05 dyn/cm^2
Largest filled pore radius: 2.1843 nm
Log threshold reduction from saturation pressure: 9.5455 (number)
Log threshold reduction from capillary factor: 0.79014 (number)
Radical mass: 20 u
Radical loss probability per wall hit: 0.0001 (number)
Radical mean speed: 41794 cm/s
Wall reaction velocity: 1.0449 cm/s
Wall loss rate: 1.3931e+07 1/s
Open-pore diffusivity: 0.0041794 cm^2/s
Liquid diffusivity: 1e-05 cm^2/s
Condensate consumption rate: 1e+08 1/s
Radical liquid/gas concentration ratio H: 1 (number)
Radial-gradient parameter s*r/D_liquid: 0.015673 (number)
Mean-square jump / radius squared: 2.6667 (number)
Integral-equation decay depth / formula: 1.0005 (ratio)
Integral-equation total loss / formula: 0.98141 (ratio)
Open-pore penetration depth: 173.21 nm
Filled depth, inert condensate: 8.4723 nm
Filled depth, consuming condensate: 2.9626 nm
Damage ratio, inert condensate: 0.048915 (ratio)
Resolved damage ratio, inert condensate: 0.048825 (ratio)
Damage ratio, consuming condensate: 0.017105 (ratio)
Resolved damage ratio, consuming condensate: 0.017048 (ratio)
H at which inert filling gives no protection: 20.444 (number)
no test failed
```
